# Appendix: Quantum capacitance and the non-monotonic gate capacitance of a nanowire

## 1. Premises and conventions

A semiconducting wire of radius $R$ lies along the axis of a cylindrical metal gate. An oxide of permittivity $\varepsilon_{ox}$ and thickness $t_{ox}$ fills the space between them. The following premises hold throughout.

1. The channel is long and uniform along its axis, the drain bias is zero, and the electrons are in equilibrium at temperature $T$ with a fixed Fermi level $E_F$. Capacitances and charges are per unit length.
2. The mobile charge sits on the shell $r=R$ and is uniform in angle. The oxide holds no charge.
3. Electrons occupy parabolic subbands $E_i+\hbar^2k^2/2m_i$. Spin gives a factor 2, which is written out. The remaining degeneracy, such as the number of valleys, is $g_i$. Holes are left out.
4. Electrons interact through the mean electrostatic potential alone.

The elementary charge is $q>0$, and $\psi$ is the electrostatic potential of the wire. By Gauss's law the field vanishes inside the charged shell, so the potential there is uniform and all subbands shift together:
$$E_i=E_i^0-q\psi .$$
The subband spacings and masses therefore do not depend on the gate voltage $V_G$. The potential of the gate surface is $V_G-V_{FB}$, where the constant $V_{FB}$ contains the work-function difference.

## 2. Oxide capacitance and the series law

Let $n$ be the number of electrons per unit length. The line charge of the wire is $-qn$, and Gauss's law gives the radial field $-qn/(2\pi\varepsilon_{ox}r)$ in the oxide. Its integral from $R$ to $R+t_{ox}$ is the potential of the wire minus that of the gate, so
$$V_G-V_{FB}-\psi=\frac{qn}{2\pi\varepsilon_{ox}}\int_R^{R+t_{ox}}\frac{dr}{r}=\frac{qn}{C_{ox}},\qquad C_{ox}=\frac{2\pi\varepsilon_{ox}}{\ln(1+t_{ox}/R)} .$$

The gate carries the charge $Q_G=qn$. Define the quantum capacitance as
$$C_q=q\frac{dn}{d\psi}=q^2\frac{dn}{d(E_F-E_1)} .$$
The two forms agree because $d(E_F-E_1)=q\,d\psi$. Differentiating the potential balance gives $dV_G=d\psi+dQ_G/C_{ox}$, and $d\psi=dQ_G/C_q$. Hence
$$\frac1{C_g}=\frac{dV_G}{dQ_G}=\frac1{C_{ox}}+\frac1{C_q},\qquad C_g=\frac{C_{ox}C_q}{C_{ox}+C_q}.\tag{1}$$

It is convenient to count the gate voltage from the value $V_1=V_{FB}+(E_1^0-E_F)/q$. With $U=V_G-V_1$, the potential balance becomes
$$U=\frac{E_F-E_1}{q}+\frac{qn}{C_{ox}} .\tag{2}$$

## 3. Quantum capacitance of one subband

Drop the subband index on $g$ and $m$, and let $\eta=(E_F-E_1)/k_BT$. A length $L$ holds $L\,dk/2\pi$ orbital states in $dk$ per valley. With spin, and with equal contributions from $k$ and $-k$,
$$n=\frac{2g}{\pi}\int_0^\infty\frac{dk}{1+\exp(\hbar^2k^2/2mk_BT-\eta)} .$$
Substitute $k=\sqrt{2mk_BT}\,x^{1/2}/\hbar$, for which $dk=\sqrt{2mk_BT}\,x^{-1/2}dx/2\hbar$:
$$n=\frac{g\sqrt{2mk_BT}}{\pi\hbar}\int_0^\infty\frac{x^{-1/2}dx}{1+e^{x-\eta}}
=g\sqrt{\frac{2mk_BT}{\pi\hbar^2}}\;F_{-1/2}(\eta).\tag{3}$$

The Fermi–Dirac integral used here is normalised as
$$F_j(\eta)=\frac1{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}}\quad(j>-1),$$
with $\Gamma(1/2)=\sqrt\pi$. For lower orders it is defined by $F_{j-1}=dF_j/d\eta$. Since $d(E_F-E_1)=k_BT\,d\eta$, differentiation of (3) gives
$$C_q=A\,F_{-3/2}(\eta),\qquad A=gq^2\sqrt{\frac{2m}{\pi\hbar^2k_BT}} .\tag{4}$$

An explicit integral for $F_{-3/2}$ follows by differentiating under the integral sign. The derivative of the Fermi function with respect to $\eta$ is
$$w(x-\eta),\qquad w(y)=\frac{e^y}{(1+e^y)^2}=\frac1{4\cosh^2(y/2)} ,$$
a positive, even function of unit area. With $x=t^2$,
$$F_{-3/2}(\eta)=\frac1{\sqrt\pi}\int_0^\infty x^{-1/2}w(x-\eta)\,dx=\frac2{\sqrt\pi}\int_0^\infty w(t^2-\eta)\,dt .\tag{5}$$

## 4. The two limits

**Non-degenerate.** For $\eta\to-\infty$, $e^{-\eta}w(x-\eta)=e^{-x}/(1+e^{\eta-x})^2$ tends to $e^{-x}$ and is bounded by it. Dominated convergence in (5) gives $F_{-3/2}\to e^\eta$. In the same way $F_{-1/2}\to e^\eta$, so $C_q\to q^2n/k_BT$.

**Degenerate.** For $\eta>0$ put $x=\eta+y$ in (5):
$$\sqrt{\pi\eta}\,F_{-3/2}(\eta)=\int_{-\eta}^\infty w(y)\left(1+\frac y\eta\right)^{-1/2}dy .$$
Let $\eta\to\infty$ and split the range.

- On $|y|<\eta/2$ the integrand is bounded by $\sqrt2\,w(y)$ and tends to $w(y)$, so this part tends to 1.
- On $y>\eta/2$ the second factor is below 1. Since $w(y)\le e^{-|y|}$, this part is at most $e^{-\eta/2}$.
- On $-\eta<y<-\eta/2$ the second factor integrates to $\sqrt2\,\eta$, so this part is at most $\sqrt2\,\eta e^{-\eta/2}$.

The last two parts vanish, and $F_{-3/2}\to(\pi\eta)^{-1/2}$. With the Fermi velocity $v_F=\sqrt{2(E_F-E_1)/m}$ and $h=2\pi\hbar$,
$$C_q\to\frac{gq^2}{\pi\hbar}\sqrt{\frac{2m}{E_F-E_1}}=\frac{4gq^2}{hv_F} .\tag{6}$$

## 5. One maximum per subband

By Section 4, the positive continuous function $F_{-3/2}$ tends to zero at both ends, so it has a maximum. For its position, differentiate (5):
$$F_{-5/2}(\eta)=\frac2{\sqrt\pi}\int_0^\infty w(t^2-\eta)\tanh\frac{t^2-\eta}2\,dt .\tag{7}$$
For $\eta\le0$ the integrand is positive when $t>0$. The function therefore rises up to and through the subband edge, and its maximum lies at some $\eta_m>0$ with $F_{-5/2}(\eta_m)=0$.

There is no second maximum. The bilateral Laplace transform of $w$ is
$$\int_{-\infty}^\infty e^{-sy}w(y)\,dy=\frac{\pi s}{\sin\pi s}\quad(|\mathrm{Re}\,s|<1),\qquad \frac{\sin\pi s}{\pi s}=\prod_{\nu=1}^\infty\left(1-\frac{s^2}{\nu^2}\right).$$
Schoenberg's theorem states that a kernel whose transform is the reciprocal of such a product, with real zeros and a convergent sum of their inverse squares, is totally positive. Convolution with it cannot raise the number of sign changes of a function.

For a constant $c>0$, the unit area of $w$ gives
$$F_{-3/2}(\eta)-c=\int_{-\infty}^{\infty}w(x-\eta)\left[\frac{\theta(x)}{\sqrt{\pi x}}-c\right]dx ,$$
where $\theta$ is the unit step and the first term in the bracket is zero for $x<0$. The bracket has the signs $-,+,-$, thus two changes. Cutting off its integrable singularity at a large height leaves this pattern unchanged, and the integral converges to the one above as the height grows.

If $F_{-3/2}$ had a dip between two higher points, a level $c$ between the dip and these points would give the signs $-,+,-,+,-$. Four changes contradict the theorem. The function is also analytic and not constant, so it has no flat stretch. It rises strictly up to $\eta_m$ and falls strictly beyond it.

This shape passes to the gate capacitance. From (1),
$$\frac{dC_g}{dC_q}=\frac{C_{ox}^2}{(C_{ox}+C_q)^2}>0,\qquad \frac{d\psi}{dV_G}=\frac{C_{ox}}{C_{ox}+C_q}>0 .$$
Hence $C_g$, plotted against $V_G$, has one maximum for a single subband. It lies at
$$E_F-E_1=\eta_mk_BT,$$
whatever the values of $m$, $g$ and $C_{ox}$.

**Several subbands.** Densities add, so $C_q=\sum_iA_iF_{-3/2}(\eta_i)$, with $\eta_i=(E_F-E_i)/k_BT$ and $A_i$ formed from $g_i$ and $m_i$. Take a finite number of subbands with distinct edges. Fix $T$, the $A_i$ and a small $\delta>0$, and compare the values of $C_q$ at $\eta_j=\eta_m$ and $\eta_j=\eta_m\pm\delta$. As the spacings in units of $k_BT$ grow, the other terms tend to zero at these three points. The middle value then exceeds the outer two, and continuity gives a local maximum between them. For sufficiently large spacings, $C_q$ and $C_g$ thus peak within $\delta k_BT$ of $E_j+\eta_mk_BT$ for each subband $j$.

## 6. The fall beyond the peak

Return to one subband in the degenerate limit. Define the energy $E_x$ at which expression (6) equals $C_{ox}$:
$$E_x=2m\left(\frac{gq^2}{\pi\hbar C_{ox}}\right)^2 .$$
With $E=E_F-E_1$, (6) reads $C_q=C_{ox}\sqrt{E_x/E}$, and (1) becomes
$$C_g=\frac{C_{ox}}{1+\sqrt{E/E_x}},\qquad \frac{d\ln C_g}{d\ln E}=-\frac12\,\frac1{1+\sqrt{E_x/E}} .\tag{8}$$
The power $-1/2$ thus belongs to the degenerate $C_q$ at once, but to $C_g$ as a limit for $E\gg E_x$, where $C_q\ll C_{ox}$.

The dependence on gate voltage follows from (2). At zero temperature the states are filled up to $k_F=\sqrt{2mE}/\hbar$, so $n=2gk_F/\pi$ and $q^2n/C_{ox}=2\sqrt{E_xE}$. Equation (2) then gives
$$qU=E+2\sqrt{E_xE}=\left(\sqrt E+\sqrt{E_x}\right)^2-E_x .$$
Solving for $\sqrt E$ and inserting it in (8) yields, for $U>0$ and $T\to0$,
$$C_g=\frac{C_{ox}}{\sqrt{1+qU/E_x}} .\tag{9}$$
For $qU\gg E_x$ the gate capacitance falls as $U^{-1/2}$.

## 7. Numerical illustration: a nanotube near its band edge

Consider a model of a semiconducting carbon nanotube of diameter 1 nm at 300 K, with its lowest conduction subband alone. The assumed parameters are an effective mass of 0.08 electron masses, a valley degeneracy $g=$ 2, a relative oxide permittivity of 16 and an oxide thickness of 2 nm. The oxide starts at the tube radius $R=$ 0.500 nm.

The cylindrical formula gives $C_{ox}=$ 553 pF/m, and (4) gives $A=$ 1630 pF/m. The zero of (7) lies at $\eta_m=$ 1.11. Equations (1) to (5) then give the following values.

| $E_F-E_1$ (meV) | $U$ (mV) | $C_q$ (pF/m) | $C_g$ (pF/m) |
|---:|---:|---:|---:|
| −50 | −40.0 | 195 | 144 |
| 0 | 46.1 | 619 | 292 |
| 28.7 | 111 | 727 | 314 |
| 100 | 263 | 511 | 266 |
| 150 | 354 | 400 | 232 |

The third row is the maximum. From there to the last row $C_q$ falls by 44.9 percent and $C_g$ by 26.1 percent. The series oxide capacitance makes the relative fall of $C_g$ the smaller one.

At the last row the degenerate expression (6) gives $C_q=$ 382 pF/m. The crossover energy is $E_x=$ 71.4 meV, and (8) gives a local exponent of −0.296 for $C_g$ at $E_F-E_1=$ 150 meV. In this model the gate capacitance has passed its peak and is falling, with an exponent still smaller in magnitude than $1/2$.